## Appendix: Speckle relaxation on a growing surface and the error of a linearised amplitude

### Model and conventions

The height $h(\mathbf r,t)$ of an isotropic film, measured from its mean plane, obeys

$$\partial_t h=\nu\nabla^2h-\kappa\nabla^4h+\xi ,$$

with surface-tension coefficient $\nu>0$, surface-diffusion coefficient $\kappa>0$ and Gaussian noise, $\langle\xi(\mathbf r,t)\xi(\mathbf 0,0)\rangle=2D\,\delta^2(\mathbf r)\delta(t)$. Growth is stationary. Scattering is kinematic and comes from the surface alone. For in-plane and normal wave-vector transfers $\mathbf q$ and $q_z$, a square patch of side $L$ scatters, up to a prefactor, the amplitude

$$A(\mathbf q,t)=\frac1L\int d^2r\,e^{-i\mathbf q\cdot\mathbf r}\,e^{-iq_zh(\mathbf r,t)}. \tag{1}$$

The diffuse amplitude ($q\neq0$) is taken to be circular Gaussian. The Siegert relation then gives the normalised intensity correlation for $t\ge0$,

$$g_2=1+C\left|\frac{F(q,t)}{F(q,0)}\right|^2,\qquad F=\langle A(\mathbf q,t)A^*(\mathbf q,0)\rangle , \tag{2}$$

where $C$ is the optical contrast. The initial relaxation rate is $\Lambda=-\partial_t\ln F$ at $t\to0^+$.

Amorphous Ge deposition with curvature-driven smoothing is represented by the assumed values $\nu$ = 1 nm²/s, $\kappa$ = 4 nm⁴/s, $D$ = 1 nm⁴/s and $L$ = 1000 nm. All numbers below belong to this model.

### The attempt (wrong)

*Step 1.* Each Fourier mode, normalised as in (1), relaxes independently:

$$\langle h_{\mathbf q}(t)h_{\mathbf q}^*(0)\rangle=\frac{D}{\lambda}e^{-\lambda t},\qquad \lambda(q)=\nu q^2+\kappa q^4 .$$

*Step 2.* Write $e^{-iq_zh}\to1-iq_zh$ whatever the value of $q_z$, so that $A=-iq_zh_{\mathbf q}$ for $q\ne0$.

*Step 3.* Insert this in (2):

$$g_2=1+Ce^{-2\lambda t},\qquad \Lambda=\lambda\quad\text{at every }q_z\qquad\textbf{(wrong)}.$$

At $q$ = 0.1 nm⁻¹ and $q_z$ = 2.5 nm⁻¹ the attempt predicts $\Lambda$ = 0.0104 s⁻¹.

### The symptom

The phase factor in (1) has unit modulus, so Parseval's theorem fixes the sum of specular and diffuse intensity:

$$L^{-2}\sum_{\mathbf q}\langle|A|^2\rangle=1 .$$

The attempt gives $1+q_z^2\sigma^2$ instead, where $\sigma^2=\langle h^2\rangle$. Integrating $D/\lambda$ over modes above the cutoff $k_0=2\pi/L$ yields

$$\sigma^2=\frac{D}{4\pi\nu}\ln\!\left(1+\frac{q_c^2}{k_0^2}\right),\qquad q_c=\sqrt{\nu/\kappa}.$$

Here $q_c$ = 0.500 nm⁻¹ and $\sigma$ = 0.835 nm. The diffuse part alone would carry 4.35 times the total available intensity.

### The faulty line

Step 2 is at fault. The linear growth equation makes $h$ Gaussian, but it does not make $A$ linear in $h$. The expansion presupposes $q_z\sigma\ll1$, whereas the root-mean-square phase here is 2.09 rad.

### The mended derivation

Keep the exponential. Averaging over the Gaussian height difference gives

$$F(q,t)=\int d^2r\,e^{-i\mathbf q\cdot\mathbf r}\,e^{-q_z^2B(r,t)/2}, \tag{3}$$

$$B=\langle[h(\mathbf r,t)-h(\mathbf 0,0)]^2\rangle=2\int\frac{d^2k}{(2\pi)^2}\,\frac{D}{\lambda(k)}\left[1-e^{-\lambda(k)t}\cos\mathbf k\cdot\mathbf r\right]. \tag{4}$$

**Weak roughness.** Write $B=2\sigma^2-2W$, with $W(r,t)$ the height covariance, and expand $e^{q_z^2W}$. The term in $W^n$ combines $n$ modes whose wave vectors add up to $\mathbf q$, and each combination decays at the sum of their rates. For $q_z\sigma\ll1$ the leading diffuse term is $n=1$, so $F=q_z^2(D/\lambda)e^{-\lambda t}$ and

$$g_2=1+C\exp[-2(\nu q^2+\kappa q^4)t]\qquad(q_z\sigma\ll1). \tag{5}$$

This rate crosses from $q^2$ to $q^4$ scaling at $q=q_c$.

**General roughness.** The higher terms make $F$ a mixture of exponentials, whose initial rate follows without expansion. Take $L\to\infty$, where (4) stays finite. As $t\to0^+$, $\partial_tB\to2D\,\delta^2(\mathbf r)$, and $B(0,0)=0$. Equation (3) then gives $\partial_tF\to-q_z^2D$, so

$$\Lambda=\frac{q_z^2D}{F(q,0)}. \tag{6}$$

At equal times, with $x=q_cr$, (4) becomes

$$\tfrac12q_z^2B=\eta\left[\ln\frac x2+\gamma_E+K_0(x)\right],\qquad \eta=\frac{q_z^2D}{2\pi\nu},$$

where $\gamma_E$ is Euler's constant and $K_0$ the modified Bessel function. Put $u=q/q_c$ and $F(q,0)=2\pi f/q_c^2$. For $0<\eta<2$, transforming the power-law tail $x^{-\eta}$ separately gives

$$f=(2e^{-\gamma_E})^\eta\left[2^{1-\eta}\frac{\Gamma(1-\eta/2)}{\Gamma(\eta/2)}u^{\eta-2}+\int_0^\infty x^{1-\eta}J_0(ux)\left(e^{-\eta K_0(x)}-1\right)dx\right],$$

with $J_0$ the Bessel function and $\Gamma$ the gamma function. The ratio of the mended to the wrong rate is

$$\frac{\Lambda}{\lambda}=\frac{\eta}{u^2(1+u^2)f}. \tag{7}$$

For $\eta\to0$, $f\to\eta/[u^2(1+u^2)]$ and the ratio tends to 1, in agreement with (5). For $u\to0$ at fixed $\eta$, the first term of $f$ diverges while the integral stays finite, so

$$\Lambda\simeq\nu q^2\,\frac{\Gamma(1+\eta/2)}{\Gamma(1-\eta/2)}\left(\frac{e^{\gamma_E}q_c}{q}\right)^{\eta}\propto q^{2-\eta}. \tag{8}$$

### Size of the error

The last three columns give $\Lambda/\lambda$ from (7); the column $q_z\sigma$ refers to the finite patch.

| $q_z$ (nm⁻¹) | $q_z\sigma$ | $\eta$ | $q$ = 0.1 nm⁻¹ | $q$ = 0.5 nm⁻¹ | $q$ = 1 nm⁻¹ |
|---|---|---|---|---|---|
| 0.1 | 0.0835 | 0.00159 | 1.003 | 1.000 | 1.000 |
| 1 | 0.835 | 0.159 | 1.30 | 1.05 | 0.98 |
| 2.5 | 2.09 | 0.995 | 5.19 | 1.45 | 0.96 |

In the first row the linearised rate is correct to within 1%. At the attempt's own wave vectors the initial rate is 0.0540 s⁻¹ instead of 0.0104 s⁻¹, larger by a factor of 5.19. Reading that rate as $\nu q^2+\kappa q^4$, with $\kappa$ known, would return $\nu$ = 5.36 nm²/s in place of 1 nm²/s. By (8), the small-$q$ exponent of the initial rate at this $q_z$ is 1.01 rather than 2.